**Two-phase entropy from the zero-frequency density of states**

The program solves for the fluidicity $f=2(1-x)^3/(2-x)$, where $x$ is the gas packing and $\ln\Delta=\frac53\ln f-\frac23\ln x$ defines its relation to the dimensionless diffusivity $\Delta$. It asserts that this root agrees with the single admissible polynomial root and satisfies both diffusion conditions. Further assertions cover the sampled initial velocity decay rate of hard spheres, the hard-sphere and oscillator entropies, the limits of large and small $\Delta$, and the universal correction to the harmonic entropy. For a simulated inverse-twelfth-power fluid, the output gives $f=0.471$ and an excess entropy of −2.242 $k_B$ per atom, against −2.254 from thermodynamic integration. The program asserts only a broad bound of 0.6 $k_B$ on this difference, because the model is approximate. The model values come from one run of 108 atoms. Another start or a larger cell can shift $f$ by about 0.02 and the excess entropy by a few hundredths of $k_B$, so the close agreement is not a measure of the model's accuracy. The output also shows errors of about −0.9 and −1.3 $k_B$ for Enskog hard spheres at packings 0.3 and 0.45. Including a $\ln z$ term, with $z$ the hard-sphere pressure ratio, would raise the simulated fluid's error to 0.557 $k_B$.

## Program and output

```python
"""Two-phase thermodynamic entropy model, tested on limits and on a simulated fluid.

Result under test: the zero-frequency density of states g(0) fixes one fluidicity f.
With x the packing of the gas part and Delta the dimensionless diffusivity,
    f = 2(1-x)^3/(2-x),   ln Delta = (5/3) ln f - (2/3) ln x,
and the entropy is that of f hard-sphere atoms plus 3(1-f) harmonic modes.
With classical weights this equals the harmonic entropy of the whole spectrum
plus a universal function of Delta.
Symbols: omega angular frequency, g density of states per atom (integral 3),
D diffusivity, kT thermal energy, alpha gas decay rate, density number density.
Atomic mass is 1. Simulation units: length s0, energy eps, time s0*sqrt(m/eps).
Entropies are per atom in units of k_B. The pair energy is eps*(s0/r)^12.
"""
import numpy as np
from scipy.constants import R
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit, gamma


def solve_fluidicity(delta):
    """Return fluidicity and gas packing from a monotonic scalar equation."""
    def fluidicity(t):
        void = expit(-t)
        return 2 * void**3 / (1 + void)

    def mismatch(t):
        return (5 * np.log(fluidicity(t)) - 2 * np.log(expit(t))) / 3 - np.log(delta)
    t = brentq(mismatch, -100, 100, xtol=1e-13)
    return fluidicity(t), expit(t)


def reduced_diffusivity(D, density, kT):
    return 8 / 3 * D * density**(1/3) * (6/np.pi)**(2/3) * np.sqrt(np.pi/kT)


def hs_excess(x):
    return -x * (4 - 3*x) / (1 - x)**2


def compressibility(x):
    return (1 + x + x**2 - x**3) / (1 - x)**3


def ideal_entropy(density, kT, hbar):
    return 2.5 - np.log(density * (hbar*np.sqrt(2*np.pi/kT))**3)


def classical_weight(u):
    return 1 - np.log(u)


def quantum_weight(u):
    filled = -np.expm1(-u)
    return u*np.exp(-u)/filled - np.log(filled)


def universal_correction(delta):
    f, x = solve_fluidicity(delta)
    argument = 512*np.sqrt(2)*f**2/(3*np.pi**2*delta**3)
    return f * (-0.5 + np.log(argument) + hs_excess(x))


def two_phase(omega, g, density, kT, hbar, weight):
    D = np.pi*kT*g[0]/6
    delta = reduced_diffusivity(D, density, kT)
    f, x = solve_fluidicity(delta)
    alpha = f*kT/D

    def gas(w):
        return g[0]/(1 + (w/alpha)**2)
    solid = g - gas(omega)
    integrand = np.zeros_like(g)
    integrand[1:] = solid[1:]*weight(hbar*omega[1:]/kT)
    tail = quad(lambda w: gas(w)*weight(hbar*w/kT), omega[-1], np.inf)[0]
    s_solid = trapezoid(integrand, omega) - tail
    s_gas = f*(ideal_entropy(f*density, kT, hbar) + hs_excess(x))
    return dict(D=D, delta=delta, f=f, x=x, alpha=alpha, solid=solid,
                gas=gas(omega), s_solid=s_solid, s_gas=s_gas, s=s_solid+s_gas)


rng = np.random.default_rng(2718)

# Initial velocity decay of dilute hard spheres, sampled from actual collisions.
samples = 400000
v1, v2, normal = rng.normal(size=(3, samples, 3))
normal /= np.linalg.norm(normal, axis=1)[:, None]
approach = np.maximum(np.sum((v1-v2)*normal, axis=1), 0)
velocity_change = -approach[:, None]*normal
sampled_rate = -4*np.pi*np.mean(approach*np.sum(v1*velocity_change, axis=1))/3
enskog_rate = 8*np.sqrt(np.pi)/3
assert abs(sampled_rate/enskog_rate - 1) < 0.02  # random sampling error

# Root, uniqueness, and both physical closure conditions.
for delta in (0.05, 0.7, 5.0):
    f, x = solve_fluidicity(delta)
    coefficients = np.zeros(16)
    for power, value in ((15, 2*delta**-4.5), (10, -6*delta**-3),
                         (7, -delta**-1.5), (5, 6*delta**-1.5), (2, 2), (0, -2)):
        coefficients[15-power] = value
    roots = np.roots(coefficients)
    allowed = roots[(abs(roots.imag) < 1e-7) & (roots.real > 0) & (roots.real < 1)].real
    assert len(allowed) == 1 and abs(allowed[0]**2 - f) < 1e-7
    density, kT = 0.8, 1.3
    D = delta/reduced_diffusivity(1, density, kT)
    diameter = (6*x/(f*np.pi*density))**(1/3)
    dilute_D = np.sqrt(kT)/(enskog_rate*density*diameter**2)
    contact = (1-x/2)/(1-x)**3
    gas_D = np.sqrt(kT)/(enskog_rate*f*density*diameter**2*contact)
    assert abs(D/dilute_D - f) < 1e-9 and abs(f*gas_D/D - 1) < 1e-9

# Fixed-volume excess entropy from the equation of state.
for x in (0.1, 0.3, 0.5):
    integral = quad(lambda q: (compressibility(q)-1)/q, 0, x)[0]
    assert abs(hs_excess(x) + integral) < 1e-8

# Oscillator entropy from its energy levels, and its classical limit.
u = 0.7
p = np.exp(-u*np.arange(400))
p /= p.sum()
assert abs(-np.sum(p*np.log(p)) - quantum_weight(u)) < 1e-10
assert abs(quantum_weight(1e-3) - classical_weight(1e-3)) < 1e-6

# Limits of fluidicity and of the correction to harmonic entropy.
large, small = 1e4, 1e-20
assert abs((1-solve_fluidicity(large)[0])*large**1.5/2.5 - 1) < 1e-3
assert abs(solve_fluidicity(small)[0]/small**0.6 - 1) < 1e-3
small_ratio = universal_correction(small)/(-2**(2/3)*small**0.2)
assert abs(small_ratio - 1) < 1e-3

# Numerical spectral splitting against the universal form for a Gaussian spectrum.
omega = np.linspace(0, 150, 3001)
width, hbar = 12.0, 0.05
gaussian = 3*np.sqrt(2/np.pi)/width*np.exp(-omega**2/(2*width**2))
split = two_phase(omega, gaussian, 0.8, 1.3, hbar, classical_weight)
harmonic = 3*(1-np.log(hbar*width/1.3)+(np.euler_gamma+np.log(2))/2)
assert abs(split['s'] - harmonic - universal_correction(split['delta'])) < 1e-3


def enskog_fluid_excess(packing):
    """Two-phase excess entropy for a Lorentzian hard-sphere spectrum."""
    density = 6*packing/np.pi
    contact = (1-packing/2)/(1-packing)**3
    decay = enskog_rate*density*contact
    delta = reduced_diffusivity(1/decay, density, 1)
    return (3*(1-np.log(decay)) + universal_correction(delta)
            - ideal_entropy(density, 1, 1))


log_moment = quad(lambda angle: np.log(np.tan(angle)), 0, np.pi/2)[0]
assert abs(log_moment) < 1e-7
dilute_errors = [abs(enskog_fluid_excess(q)) for q in (1e-4, 1e-6)]
assert dilute_errors[1] < dilute_errors[0] < 0.01

# Molecular dynamics of the repulsive fluid.
atoms, dt = 108, 0.004


def simulate(density, equilibration, production):
    box = (atoms/density)**(1/3)
    basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    cells = np.array(list(np.ndindex(3, 3, 3)))
    pos = ((cells[:, None, :]+basis)/3).reshape(-1, 3).T*box
    pos += 0.05*rng.normal(size=pos.shape)
    vel = rng.normal(size=pos.shape)
    vel -= vel.mean(axis=1, keepdims=True)
    exclude_self = 1e10*np.eye(atoms)

    def forces(position):
        scaled = position/box
        d = scaled[:, :, None] - scaled[:, None, :]
        d -= np.rint(d)
        inverse2 = 1/(np.einsum('aij,aij->ij', d, d)*box**2 + exclude_self)
        pair = inverse2*inverse2*inverse2
        pair *= pair
        force = 12*box*np.einsum('aij,ij->ai', d, pair*inverse2)
        return force, 0.5*pair.sum()/atoms

    force, potential = forces(pos)
    velocities = np.empty((production, 3*atoms))
    positions = np.empty_like(velocities)
    energies = np.empty(production)
    temperatures = np.empty(production)
    for step in range(equilibration+production):
        vel += 0.5*dt*force
        pos += dt*vel
        force, potential = forces(pos)
        vel += 0.5*dt*force
        if step < equilibration:
            if step % 10 == 0:
                vel /= np.sqrt(np.sum(vel**2)/(3*(atoms-1)))
        else:
            k = step-equilibration
            velocities[k], positions[k] = vel.ravel(), pos.ravel()
            energies[k] = potential
            temperatures[k] = np.sum(vel**2)/(3*(atoms-1))
    total = energies + 1.5*(atoms-1)/atoms*temperatures
    assert np.ptp(total) < 0.02
    return velocities, positions, energies, temperatures, np.ptp(total)


def spectrum(velocities):
    steps = len(velocities)
    transform = np.fft.rfft(velocities, n=2*steps, axis=0)
    power = np.sum(abs(transform)**2, axis=1)
    lags = int(round(1.5/dt)) + 1
    correlation = np.fft.irfft(power, n=2*steps)[:lags]/(steps-np.arange(lags))
    correlation /= correlation[0]
    weights = np.full(lags, dt)
    weights[[0, -1]] *= 0.5
    times = dt*np.arange(lags)
    return 6/np.pi*np.cos(np.outer(omega, times)) @ (weights*correlation)


densities = (0.2, 0.4, 0.6, 0.8)
runs = [simulate(q, 600, 2000) for q in densities[:3]]
runs.append(simulate(densities[3], 1500, 7000))
velocities, positions, energies, temperatures, energy_range = runs[-1]
density, kT = densities[-1], temperatures.mean()
g = spectrum(velocities)
sum_rule = trapezoid(g, omega)
assert abs(sum_rule-3) < 0.03
result = two_phase(omega, g, density, kT, hbar, classical_weight)
quantum = two_phase(omega, g, density, kT, hbar, quantum_weight)
ideal = ideal_entropy(density, kT, hbar)
excess = result['s'] - ideal

# Diffusivity by displacement rather than velocity correlation.
msd = [3*np.mean((positions[lag:]-positions[:-lag])**2) for lag in (250, 500)]
D_displacement = (msd[1]-msd[0])/(6*250*dt)
assert abs(D_displacement/result['D'] - 1) < 0.12  # finite trajectory

# Reference excess entropy by integrating the virial equation over density.
virial2 = 2*np.pi/3*gamma(0.75)
virial_integral = 2*np.pi*quad(lambda r: -np.expm1(-r**-12)*r*r, 0.01, 20,
                               points=[1], limit=200)[0]
# The omitted core below r=0.01 contributes about 2e-6.
assert abs(virial2-virial_integral) < 1e-5


def reference_entropy(part):
    coupling, integrand = [0.0], [virial2]
    for q, run in zip(densities, runs):
        length = len(run[2])
        selected = (slice(None), slice(0, length//2), slice(length//2, None))[part]
        energy, temperature = run[2][selected].mean(), run[3][selected].mean()
        scaled_density = q*temperature**-0.25
        coupling.append(scaled_density)
        integrand.append(4*energy/temperature/scaled_density)
    polynomial = np.polyint(np.polyfit(coupling, integrand, 4))
    free_energy = np.polyval(polynomial, coupling[-1])
    return energy/temperature-free_energy, free_energy, energy/temperature


reference, free_excess, energy_ratio = reference_entropy(0)
reference_spread = abs(reference_entropy(1)[0]-reference_entropy(2)[0])/2
half_excess = []
for selected in (slice(0, 3500), slice(3500, 7000)):
    half_T = temperatures[selected].mean()
    half = two_phase(omega, spectrum(velocities[selected]), density, half_T,
                     hbar, classical_weight)
    half_excess.append(half['s']-ideal_entropy(density, half_T, hbar))
model_spread = abs(half_excess[0]-half_excess[1])/2
assert abs(excess-reference) < 0.6  # broad bound on an approximate model

solid_count = trapezoid(result['solid'], omega)
gas_tail = quad(lambda w: g[0]/(1+(w/result['alpha'])**2), omega[-1], np.inf)[0]
assert abs(solid_count-gas_tail-3*(1-result['f'])) < 0.03
log_z_term = result['f']*np.log(compressibility(result['x']))

print(f"Velocity decay rate sampled / formula: {sampled_rate:.4f} / {enskog_rate:.4f} (reduced)")
for delta in (1e-3, 1e-2, 0.1, 1.0, 10.0):
    f, x = solve_fluidicity(delta)
    print(f"Delta {delta:g}: f {f:.5f}, packing {x:.5f}, C {universal_correction(delta):.4f} k_B")
print(f"C / small-Delta law at Delta=1e-20: {small_ratio:.6f}")
for q in (1e-4, 0.1, 0.3, 0.45):
    print(f"Hard spheres, packing {q:g}: 2PT {enskog_fluid_excess(q):.4f}, EOS {hs_excess(q):.4f} k_B")
print(f"Atoms: {atoms}; time step: {dt} s0*sqrt(m/eps)")
print(f"Production steps: {len(velocities)}; correlation window: 1.5 s0*sqrt(m/eps)")
print(f"Density: {density:.3f} s0^-3")
print(f"Mean kT: {kT:.4f} eps")
print(f"hbar: {hbar:.3f} s0*sqrt(m*eps)")
print(f"Total energy range: {energy_range:.6f} eps/atom")
print(f"Spectrum integral: {sum_rule:.4f} modes/atom")
print(f"g(0): {g[0]:.4f} s0*sqrt(m/eps)")
print(f"D, velocity correlation: {result['D']:.4f} s0*sqrt(eps/m)")
print(f"D, displacement: {D_displacement:.4f} s0*sqrt(eps/m)")
print(f"Delta: {result['delta']:.4f}")
print(f"Fluidicity: {result['f']:.4f}")
print(f"Gas packing x: {result['x']:.4f}; y: {result['x']/result['f']:.4f}")
print(f"Gas decay rate: {result['alpha']:.4f} sqrt(eps/m)/s0")
for frequency in (0, 5, 10, 20, 40):
    k = np.argmin(abs(omega-frequency))
    print(f"omega {frequency}: g {g[k]:.4f}, gas {result['gas'][k]:.4f}, solid {result['solid'][k]:.4f}")
print("Spectrum rows: omega in sqrt(eps/m)/s0; g in s0*sqrt(m/eps)")
print(f"Minimum solid spectrum: {result['solid'].min():.4f} s0*sqrt(m/eps)")
print(f"Solid entropy, classical: {result['s_solid']:.4f} k_B/atom")
print(f"Gas entropy: {result['s_gas']:.4f} k_B/atom")
print(f"Total entropy, classical: {result['s']:.4f} k_B/atom")
print(f"Total entropy, quantum weight: {quantum['s']:.4f} k_B/atom")
print(f"Total quantum-weight entropy: {quantum['s']*R:.3f} J/(mol K)")
print(f"Ideal-gas entropy: {ideal:.4f} k_B/atom")
print(f"2PT excess entropy: {excess:.4f} k_B/atom")
print(f"2PT half-run spread: {model_spread:.4f} k_B/atom")
print(f"Second virial coefficient at kT=eps: {virial2:.4f} s0^3")
print(f"Reference excess free energy / kT: {free_excess:.4f} per atom")
print(f"Potential energy / kT: {energy_ratio:.4f} per atom")
print(f"Reference excess entropy: {reference:.4f} k_B/atom")
print(f"Reference half-run spread: {reference_spread:.4f} k_B/atom")
print(f"2PT minus reference: {excess-reference:.4f} k_B/atom")
print(f"Added entropy if ln z were included: {log_z_term:.4f} k_B/atom")
print(f"Error if ln z were included: {excess+log_z_term-reference:.4f} k_B/atom")
print("PASS")
```

Printed output:

```
Velocity decay rate sampled / formula: 4.7117 / 4.7265 (reduced)
Delta 0.001: f 0.01445, packing 0.79422, C -0.2224 k_B
Delta 0.01: f 0.05378, packing 0.67059, C -0.0872 k_B
Delta 0.1: f 0.18696, packing 0.47794, C 0.3273 k_B
Delta 1: f 0.54119, packing 0.21546, C 0.1596 k_B
Delta 10: f 0.93450, packing 0.02670, C -4.1650 k_B
C / small-Delta law at Delta=1e-20: 1.000095
Hard spheres, packing 0.0001: 2PT 0.0030, EOS -0.0004 k_B
Hard spheres, packing 0.1: 2PT -0.4389, EOS -0.4568 k_B
Hard spheres, packing 0.3: 2PT -2.7853, EOS -1.8980 k_B
Hard spheres, packing 0.45: 2PT -5.2343, EOS -3.9421 k_B
Atoms: 108; time step: 0.004 s0*sqrt(m/eps)
Production steps: 7000; correlation window: 1.5 s0*sqrt(m/eps)
Density: 0.800 s0^-3
Mean kT: 1.0339 eps
hbar: 0.050 s0*sqrt(m*eps)
Total energy range: 0.001224 eps/atom
Spectrum integral: 3.0000 modes/atom
g(0): 0.1960 s0*sqrt(m/eps)
D, velocity correlation: 0.1061 s0*sqrt(eps/m)
D, displacement: 0.1058 s0*sqrt(eps/m)
Delta: 0.7047
Fluidicity: 0.4707
Gas packing x: 0.2570; y: 0.5459
Gas decay rate: 4.5875 sqrt(eps/m)/s0
omega 0: g 0.1960, gas 0.1960, solid 0.0000
omega 5: g 0.1617, gas 0.0896, solid 0.0722
omega 10: g 0.1492, gas 0.0341, solid 0.1152
omega 20: g 0.0468, gas 0.0098, solid 0.0370
omega 40: g 0.0025, gas 0.0025, solid -0.0001
Spectrum rows: omega in sqrt(eps/m)/s0; g in s0*sqrt(m/eps)
Minimum solid spectrum: -0.0014 s0*sqrt(m/eps)
Solid entropy, classical: 2.8759 k_B/atom
Gas entropy: 3.8852 k_B/atom
Total entropy, classical: 6.7611 k_B/atom
Total entropy, quantum weight: 6.7099 k_B/atom
Total quantum-weight entropy: 55.789 J/(mol K)
Ideal-gas entropy: 9.0035 k_B/atom
2PT excess entropy: -2.2424 k_B/atom
2PT half-run spread: 0.0257 k_B/atom
Second virial coefficient at kT=eps: 2.5665 s0^3
Reference excess free energy / kT: 4.0654 per atom
Potential energy / kT: 1.8112 per atom
Reference excess entropy: -2.2541 k_B/atom
Reference half-run spread: 0.0090 k_B/atom
2PT minus reference: 0.0117 k_B/atom
Added entropy if ln z were included: 0.5451 k_B/atom
Error if ln z were included: 0.5568 k_B/atom
PASS
```
